# How do the Slonczewski–Weiss–McClure bands of graphite along H–K–H follow from tight binding?

**Question.** The bands of Bernal graphite on the vertical zone edge H–K–H are written with the parameters $\gamma_0,\dots,\gamma_5$ and $\Delta$: two levels $E_1,E_2$ and one doubly degenerate level $E_3$. I would like to see where these levels come from, including the factors of one half in front of $\gamma_2$ and $\gamma_5$. How do the bands disperse when I step off the edge in the layer plane with $\gamma_3=0$? How does $\gamma_2$ set the semimetallic overlap, and what happens to that overlap if the crystal is squeezed at up to 1 GPa?

---

## Answer

The plan is to write the four-band tight-binding matrix, read off its levels on the edge, and split it into two $2\times2$ blocks for $\gamma_3=0$. The blocks give both the in-plane dispersion and the overlap.

### 1. Premises and conventions

There is one $p_z$ orbital per atom, the orbitals are taken as orthonormal, electrons are independent, and spin gives a factor 2 in the counting. The lattice constants are $a$ in the plane and $c$ along the stacking axis $z$, so neighbouring layers are $c/2$ apart.

A unit cell holds four atoms. $A$ and $B$ lie in one layer, $A'$ and $B'$ in the next. The $A$ and $A'$ atoms stand above each other and form vertical chains. Measured in the plane from an $A$ atom, its three $B$ neighbours are at

$$\boldsymbol\delta_1=\tfrac{a}{\sqrt3}(0,1),\qquad \boldsymbol\delta_{2,3}=\tfrac{a}{\sqrt3}\left(\pm\tfrac{\sqrt3}{2},-\tfrac12\right).$$

In the next layer the three $B'$ neighbours of $A'$ are at $-\boldsymbol\delta_j$. These points are centres of hexagons of the first layer.

The matrix elements kept between orbitals are:

- $-\gamma_0$ for $A$–$B$ and $A'$–$B'$ neighbours within a layer;
- $\gamma_1$ for $A$–$A'$ neighbours in a chain;
- $\gamma_3$ for the nearest $B$–$B'$ pairs in adjacent layers;
- $\gamma_4$ for the nearest $A$–$B'$ and $A'$–$B$ pairs in adjacent layers;
- $\gamma_5/2$ for $A$–$A$ and $A'$–$A'$ pairs separated by $c$ along $z$;
- $\gamma_2/2$ for $B$–$B$ and $B'$–$B'$ pairs separated by $c$ along $z$.

The on-site energy of the chain atoms exceeds that of the $B,B'$ atoms by $u$. The halves in the last two items are part of the definition of $\gamma_2$ and $\gamma_5$. I take $\gamma_0>0$ and $\gamma_1>0$.

### 2. The four-band matrix

Use Bloch sums whose phases contain the true atomic positions,

$$|X\rangle=\frac1{\sqrt N}\sum_{\mathbf r\in X}e^{i\mathbf k\cdot\mathbf r}|\phi_{\mathbf r}\rangle .$$

Then $\langle X|H|Y\rangle$ is the sum of the hopping elements, each multiplied by $e^{i\mathbf k\cdot(\mathbf r_Y-\mathbf r_X)}$. Two functions cover all cases:

$$f=\sum_{j=1}^3e^{i\mathbf k\cdot\boldsymbol\delta_j},\qquad \Gamma=e^{ik_zc/2}+e^{-ik_zc/2}=2\cos\frac{k_zc}{2}.$$

**Hops within a layer.** From $A$ to $B$ the displacements are $\boldsymbol\delta_j$, giving $-\gamma_0f$. From $A'$ to $B'$ they are $-\boldsymbol\delta_j$, giving $-\gamma_0f^*$.

**Hops to the adjacent layers.** Each atom sees one layer above and one below, which produces the factor $\Gamma$. Hence $\langle A|H|A'\rangle=\gamma_1\Gamma$, $\langle A|H|B'\rangle=\gamma_4\Gamma f^*$ and $\langle A'|H|B\rangle=\gamma_4\Gamma f$. From $B$ at $\boldsymbol\delta_i$ to $B'$ at $-\boldsymbol\delta_j$ with $i\ne j$, the in-plane displacement is $-\boldsymbol\delta_i-\boldsymbol\delta_j=\boldsymbol\delta_k$, where $k$ is the third index, because the three vectors add to zero. So $\langle B|H|B'\rangle=\gamma_3\Gamma f$.

**Hops over two layers.** Displacements $\pm c$ along $z$ contribute to the diagonal

$$\frac{\gamma_{2}}2\,2\cos k_zc=\frac{\gamma_{2}}2(\Gamma^2-2)$$

for $B,B'$, and the same with $\gamma_5$ for $A,A'$. The step uses $2\cos2\theta=4\cos^2\theta-2$ with $\theta=k_zc/2$.

With the on-site energy of $B$ as a provisional zero, the diagonal elements are therefore $\gamma_2\Gamma^2/2-\gamma_2$ for $B,B'$ and $u+\gamma_5\Gamma^2/2-\gamma_5$ for $A,A'$. Now add the constant $\gamma_2$ to all energies. This moves the zero to the $B$ level at $\Gamma=0$. The diagonal elements become

$$E_3=\tfrac12\gamma_2\Gamma^2,\qquad E_A=\Delta+\tfrac12\gamma_5\Gamma^2,\qquad \Delta=u+\gamma_2-\gamma_5 .$$

In the order $A,A',B,B'$ the matrix is

$$H=\begin{pmatrix}E_A&\gamma_1\Gamma&-\gamma_0f&\gamma_4\Gamma f^*\\ \gamma_1\Gamma&E_A&\gamma_4\Gamma f&-\gamma_0f^*\\ -\gamma_0f^*&\gamma_4\Gamma f^*&E_3&\gamma_3\Gamma f\\ \gamma_4\Gamma f&-\gamma_0f&\gamma_3\Gamma f^*&E_3\end{pmatrix}.$$

### 3. The levels on H–K–H

The edge passes through the in-plane point $\mathbf K=(4\pi/3a,\,0)$. Summing the three phases gives

$$f=e^{ik_ya/\sqrt3}+2e^{-ik_ya/(2\sqrt3)}\cos\frac{k_xa}2 .$$

At $\mathbf K$ the cosine is $-\frac12$, so $f=1-1=0$. Every element containing $f$ then vanishes, including the one with $\gamma_3$. The $B$ and $B'$ sums are eigenstates with the common energy $E_3$. What remains is the $2\times2$ chain block with diagonal $E_A$ and off-diagonal $\gamma_1\Gamma$. Its eigenstates are $|\pm\rangle=(|A\rangle\pm|A'\rangle)/\sqrt2$, with energies $E_A\pm\gamma_1\Gamma$. Thus

$$\boxed{E_{1,2}=\Delta\pm\gamma_1\Gamma+\tfrac12\gamma_5\Gamma^2,\qquad E_3=\tfrac12\gamma_2\Gamma^2\ \text{(twice)}}$$

for any $\gamma_3$. Along the path $k_z$ runs from $-\pi/c$ (H) through $0$ (K) to $\pi/c$ (H), so $\Gamma$ runs from 0 to 2 and back to 0.

| Point | $\Gamma$ | $E_1$ | $E_2$ | $E_3$ (twice) |
|---|---|---|---|---|
| H | 0 | $\Delta$ | $\Delta$ | 0 |
| K | 2 | $\Delta+2\gamma_1+2\gamma_5$ | $\Delta-2\gamma_1+2\gamma_5$ | $2\gamma_2$ |

The level $E_3$ therefore spans an energy $2|\gamma_2|$ between K and H.

### 4. Off the edge: two separate blocks for $\gamma_3=0$

From here on $\gamma_3=0$. Define $\nu=\gamma_4\Gamma/\gamma_0$ and write $f=|f|e^{i\varphi}$. The chain states couple to the other two sums through

$$\langle\pm|H|B\rangle=-\frac{\gamma_0(1\mp\nu)}{\sqrt2}f,\qquad \langle\pm|H|B'\rangle=\mp\frac{\gamma_0(1\mp\nu)}{\sqrt2}f^* .$$

The second element is the first one with $f\to f^*$ and an extra sign $\pm$. That suggests the orthonormal combinations

$$|b_\pm\rangle=\frac1{\sqrt2}\left(e^{-i\varphi}|B\rangle\pm e^{i\varphi}|B'\rangle\right).$$

Both have energy $E_3$, and no element joins them, since $B$ and $B'$ have equal diagonal elements and are uncoupled. For the state $|+\rangle$,

$$\langle+|H|b_\pm\rangle=-\frac{\gamma_0(1-\nu)}2\left(|f|\pm|f|\right),$$

so $|+\rangle$ couples to $|b_+\rangle$ with strength $-\gamma_0(1-\nu)|f|$ and not to $|b_-\rangle$. For $|-\rangle$ the extra sign reverses the roles: it couples to $|b_-\rangle$ with strength $-\gamma_0(1+\nu)|f|$ and not to $|b_+\rangle$. The matrix has split into two blocks,

$$\begin{pmatrix}E_1&-\gamma_0(1-\nu)|f|\\-\gamma_0(1-\nu)|f|&E_3\end{pmatrix},\qquad \begin{pmatrix}E_2&-\gamma_0(1+\nu)|f|\\-\gamma_0(1+\nu)|f|&E_3\end{pmatrix}.$$

Their secular equations are

$$(E-E_{1,2})(E-E_3)=W_{1,2}^2,\qquad W_{1,2}=\gamma_0|1\mp\nu|\,|f|, \tag{1}$$

with the upper sign for $E_1$. The roots are

$$E=\frac{E_{1,2}+E_3}2\pm\sqrt{\left(\frac{E_{1,2}-E_3}2\right)^2+W_{1,2}^2}\,, \tag{2}$$

where the sign before the square root is chosen independently of the label 1 or 2. No expansion in the in-plane wavevector has been made so far.

### 5. Small in-plane wavevector

Let $\mathbf q$ be the in-plane wavevector measured from $\mathbf K$. The derivatives of $f$ there are

$$\partial_{k_x}f=-a\sin\frac{2\pi}3=-\frac{\sqrt3}2a,\qquad \partial_{k_y}f=\frac{ia}{\sqrt3}+\frac{ia}{2\sqrt3}=\frac{i\sqrt3}2a .$$

Hence $f=-\frac{\sqrt3}2a(q_x-iq_y)+O(q^2)$, and

$$\gamma_0|f|=\hbar vq+O(q^2),\qquad \hbar v=\frac{\sqrt3}2a\gamma_0 .$$

Take a value of $k_z$ at which $E_{1,2}\neq E_3$, and follow the root of (1) that starts at $E_3$. Dividing (1) by $E-E_{1,2}$ gives $E-E_3=W_{1,2}^2/(E-E_{1,2})$. The numerator is already of second order in $q$, so the denominator may be evaluated at $q=0$, where $E=E_3$:

$$\boxed{E=E_3+\frac{(\hbar vq)^2(1\mp\nu)^2}{E_3-E_{1,2}}+O(q^3)} \tag{3}$$

The double level splits into two parabolas, one for each partner level. Each parabola bends away from its partner: downwards if the partner lies above $E_3$, upwards if it lies below. Comparing (3) with $\hbar^2q^2/2m$ gives the band masses

$$m_{1,2}=\frac{E_3-E_{1,2}}{2v^2(1\mp\nu)^2}. \tag{4}$$

Where a partner level crosses $E_3$, the parabola is replaced by (2) with $E_{1,2}=E_3$, which gives $E=E_3\pm|1\mp\nu|\hbar vq$ to first order, again with independent signs. The bands are then linear.

### 6. The semimetallic overlap

Each atom supplies one $\pi$ electron. With four atoms per cell and two spins per band, the electrons would just fill two of the four bands. The question is whether the second band rises above the bottom of the third.

**Band edges at fixed $k_z$.** The right side of (1) is not negative, so each root lies either at or above both levels of its block, or at or below both. The two lower roots therefore lie at or below $E_3$, and the two upper roots at or above it. So the lower roots are bands 1 and 2, and the upper roots are bands 3 and 4, for every in-plane wavevector.

For $\Gamma\ge0$ we have $E_2\le E_1$. The larger of the two lower roots is then bounded by the larger of $\min(E_1,E_3)$ and $\min(E_2,E_3)$, which is $\min(E_1,E_3)$. The smaller upper root is bounded below in the same way:

$$\text{band 2}\le\min(E_1,E_3),\qquad \text{band 3}\ge\max(E_2,E_3). \tag{5}$$

Both bounds are reached on H–K–H, where $f=0$.

**Extrema over $k_z$.** Now take $\gamma_2<0$, $\gamma_5\ge0$, and the level order $E_2<E_3<E_1$ at K. For band 3, (5) gives energies of at least $E_3\ge2\gamma_2$, and the value $2\gamma_2$ is reached at K. This is the bottom of band 3.

For band 2 there are two cases.

*Case $\Delta\ge0$.* The bound is at most $E_3\le0$, and it equals 0 at H because $E_1=\Delta\ge0$ there. The top of band 2 is 0.

*Case $\Delta<0$.* At H the level $E_1$ lies below $E_3$, while at K it lies above. The difference

$$E_1-E_3=\Delta+\gamma_1\Gamma+\tfrac12(\gamma_5-\gamma_2)\Gamma^2$$

increases with $\Gamma$, so there is one crossing, at

$$\Gamma_*=\frac{-2\Delta}{\gamma_1+\sqrt{\gamma_1^2-2(\gamma_5-\gamma_2)\Delta}} . \tag{6}$$

Below $\Gamma_*$ the bound in (5) is $E_1$, which rises with $\Gamma$. Above $\Gamma_*$ it is $E_3$, which falls. The top of band 2 is therefore $E_3(\Gamma_*)=-|\gamma_2|\Gamma_*^2/2$.

Subtracting the bottom of band 3 from the top of band 2 gives the overlap

$$\boxed{O=\begin{cases}2|\gamma_2|,&\Delta\ge0\\[2pt] 2|\gamma_2|\left(1-\Gamma_*^2/4\right),&\Delta<0\end{cases}} \tag{7}$$

Since $\Gamma_*<2$, $O$ is positive in both cases. If bands 1 and 2 were full and bands 3 and 4 empty, moving an electron from the top of band 2 to the bottom of band 3 would lower the energy by $O$. The ground state thus has holes in band 2 and electrons in band 3: the model is a semimetal.

### 7. Numerical illustration: graphite at 1 GPa

**Lattice.** The compiled values are $a=$ 2.461 Å (300 K, Wikipedia), $c=$ 6.7076 Å (297 K, Lebedeva 2016), $C_{11}=$ 1109 GPa, $C_{12}=$ 139 GPa and $C_{13}=$ 0 GPa (Savini 2010), and bulk modulus $B=$ 33.8 GPa (room temperature, Ouyang 2019). I combine them as one data set.

Under hydrostatic pressure with $C_{13}=0$, the in-plane stress balance reads $(C_{11}+C_{12})\varepsilon_a=-P$. The linear compressibility in the plane is thus $\beta_a=1/(C_{11}+C_{12})$. The volume compressibility is the sum over the three directions, $1/B=2\beta_a+\beta_c$, so

$$\beta_c=\frac1B-\frac2{C_{11}+C_{12}} ,$$

which is 0.0280 per GPa. Taking both compressibilities as constant up to 1 GPa, $a(P)=a\,e^{-\beta_aP}$ and $c(P)=c\,e^{-\beta_cP}$. At $P=$ 1 GPa the stacking period is 6.523 Å.

**Hopping model.** The following zero-pressure parameters are assumed: $\gamma_0=$ 3 eV, $\gamma_1=$ 0.4 eV, $|\gamma_2|=$ 0.02 eV with $\gamma_2<0$, $\gamma_3=0$, $\gamma_4=$ 0.12 eV, $\gamma_5=$ 0.04 eV and $u=$ 0.05 eV. It is also assumed that $\gamma_0$ and $u$ do not change with pressure, and that interlayer hopping decays exponentially with vertical distance, with a decay length $\lambda=$ 0.5 Å. Hops across $c/2$ ($\gamma_1,\gamma_4$) then grow by the factor

$$s=\exp\frac{c-c(P)}{2\lambda},$$

and hops across $c$ ($\gamma_2,\gamma_5$) by $s^2$. At 1 GPa, $s=$ 1.203. The parameter $\Delta=u+\gamma_2-\gamma_5$ follows from these values. It is negative at both pressures, so the second case of (7) applies.

**Results.** Equations (6), (7) and, at K, (4) give:

| Quantity | $P=0$ | $P=$ 1 GPa |
|---|---|---|
| $\gamma_1$ (eV) | 0.4 | 0.481 |
| $\gamma_2$ (meV) | −20.0 | −29.0 |
| $\Delta$ (meV) | −10.0 | −36.9 |
| $\Gamma_*$ | 0.0250 | 0.0761 |
| overlap $O$ (meV) | 39.99 | 57.84 |
| $m_1$ at K (units of $m_e$) | −0.100 | −0.126 |
| $m_2$ at K (units of $m_e$) | 0.0551 | 0.0641 |

The negative $m_1$ belongs to the branch that bends down from $E_3$ and the positive $m_2$ to the one that bends up. Both masses are larger in magnitude at the higher pressure.

The overlap grows by a factor 1.446, while $2|\gamma_2|$ grows by $s^2=$ 1.448. The difference comes from the factor $1-\Gamma_*^2/4$, which falls because the crossing of $E_1$ and $E_3$ moves away from H. Since the hopping parameters and their decay length are assumed, the overlaps and masses are those of this model crystal; at 1 GPa its overlap is 57.8 meV.